Force from the Kleinman–Bylander nonlocal potential: the lost factor 2 Re

The attempt that ends in equation (4) is wrong: it moves one of the two projectors in the nonlocal energy and leaves the other at rest. Equations (1) to (3) are sound and serve both the attempt and its repair.

COMMON GROUND

On the states. The cell has volume Ω, and G runs over a fixed finite set of reciprocal lattice vectors. A Bloch state is

ψ_nk(r) = Ω^(−1/2) Σ_G c_nk(G) exp(i(k+G)·r), with Σ_G |c_nk(G)|² = 1.

The weights w_k sum to 1. The occupations f_nk include spin and are held fixed. The pseudopotential is norm-conserving, so orthonormality involves no overlap operator.

On the projectors. Atom I at τ_I contributes Σ_lm |β_lm^I⟩ D_l ⟨β_lm^I| to the potential, with real strengths D_l and β_lm^I(r) = β_lm(r − τ_I). Its periodic images move with it. With a star for complex conjugation and integrals taken over all space, define

b_lm(q) = Ω^(−1/2) ∫ β_lm(r) exp(−iq·r) d³r.

Shifting the integration variable by τ_I in the overlap gives

p = ⟨β_lm^I|ψ_nk⟩ = Σ_G c_nk(G) b_lm*(k+G) exp(i(k+G)·τ_I).   (1)

The share of atom I in the nonlocal energy per cell is

E_NL = Σ w_k f_nk D_l p* p,   (2)

where a bare Σ runs over k, n, l and m, and the indexes of p are suppressed.

On what is held fixed. The plane waves do not depend on τ_I, and the states are taken to be eigenstates in this basis, self-consistent if the Hamiltonian depends on the density. The Hellmann–Feynman theorem then gives the nonlocal force as F_NL = −∇E_NL at fixed coefficients, where ∇ acts on τ_I. From (1),

∇p = Σ_G i(k+G) c_nk(G) b_lm*(k+G) exp(i(k+G)·τ_I).   (3)

THE WRONG ATTEMPT

Step A. By (2), the force is −Σ w_k f_nk D_l ∇(p* p).

Step B. "The state is held fixed, so p* = ⟨ψ_nk|β_lm^I⟩ is a constant, and ∇(p* p) = p* ∇p."

Step C. Inserting this in step A gives

F_wrong = −Σ w_k f_nk D_l p* ∇p.   (4, wrong)

THE SYMPTOM

On the test system. Take a model of silicon: a face-centred cubic lattice with an assumed lattice constant a = 5.4 Å and Ω = a³/4. Two atoms sit at ±τ, where τ = (L/2)e and e = (1,1,1)/√3. The diamond structure has the bond length L₀ = √3 a/4 = 2.34 Å, and we stretch this bond by u = 0.05 Å to L = L₀ + u.

The single k point is Γ, with weight 1. The minimal basis has 15 plane waves: G = 0, the eight vectors (2π/a)(±1,±1,±1) and the six of the type (2π/a)(±2,0,0).

On the potential. The l = 1 channel is the local one, and a single s projector of strength D corrects the l = 0 channel. We assume Gaussian forms for the local Fourier coefficient v per atom and for the normalised projector:

v(q) = −V₀ exp(−q² r_v²/2),

β(r) = (π r_s²)^(−3/4) exp(−r²/(2r_s²)),

whose transform is b(q) = Ω^(−1/2) (4π r_s²)^(3/4) exp(−q² r_s²/2).

The assumed parameters are V₀ = 5 eV, r_v = 0.7 Å, D = 15 eV and r_s = 0.5 Å. All numbers below belong to this model, not to the material. The phases of the two atoms add to a cosine, so with the electron mass mₑ the Hamiltonian is

H(G,G′) = (ħ²G²/(2mₑ)) δ_GG′ + 2[v(|G−G′|) + D b(G) b(G′)] cos((G−G′)·τ).   (5)

The four lowest levels hold two electrons each, and the fifth lies 2.67 eV above the fourth. The energy of the model is defined as the band energy E = 2(ε₁ + ε₂ + ε₃ + ε₄), with no Hartree, exchange-correlation or ion–ion term.

On the force to be matched. Inversion exchanges the two atoms, so their forces are opposite. The force along e on the atom at +τ is therefore F = −dE/dL, and all forces quoted are this component. Differentiating the local part of (5) and summing over the four filled levels gives

F_loc = 2 Σ_n Σ_GG′ c_n*(G) c_n(G′) v(|G−G′|) e·(G−G′) sin((G−G′)·τ),   (6)

which is −0.3910 eV/Å. Equation (4) adds −0.3627 eV/Å, for a sum of −0.7537 eV/Å.

First symptom: the force is not the slope of the energy. Diagonalising (5) at L ± δ, with δ = 0.0001 Å, gives

−[E(L+δ) − E(L−δ)]/(2δ) = −1.116 eV/Å.

This exceeds the attempted sum by the signed amount −0.3627 eV/Å, which is the value of (4) over again. The nonlocal term has been counted once where it is needed twice.

Second symptom: away from Γ the force can be imaginary. Take a state consisting of the single plane wave G = 0 at k ≠ 0. Then |p|² = |b_lm(k)|² does not depend on τ_I, so this state exerts no nonlocal force. Yet its term in (4) is −ik w_k f_nk D_l |b_lm(k)|², and an imaginary vector cannot be the gradient of a real energy.

THE FAULTY LINE

Step B is at fault. The Hellmann–Feynman theorem freezes the coefficients c_nk(G), but p* also contains the atomic position. In p* p = ⟨ψ|β⟩⟨β|ψ⟩ the projector stands once as a ket and once as a bra, and both move with the atom. Step B keeps the derivative of the bra and drops that of the ket, whose phase factors are exp(−i(k+G)·τ_I).

THE MENDED DERIVATION

On the product rule. Since τ_I is real, ∇(p*) = (∇p)*. The dropped term is thus the complex conjugate of the kept one:

∇(p* p) = p* ∇p + p (∇p)* = 2 Re(p* ∇p).   (7)

Step A with (7) and (3) gives

F_NL = −2 Re Σ w_k f_nk D_l p* Σ_G i(k+G) c_nk(G) b_lm*(k+G) exp(i(k+G)·τ_I).   (8)

This holds under the premises stated: norm-conserving projectors, a fixed plane-wave basis, fixed occupations and eigenstates in that basis.

On dropping k. Split (3) as ∇p = ik p + g, where

g = Σ_G iG c_nk(G) b_lm*(k+G) exp(i(k+G)·τ_I).

The first part contributes p* (ik p) = ik|p|² to p* ∇p, and this has no real part. Hence

F_NL = −2 Re Σ w_k f_nk D_l p* g.   (9)

The prefactor k+G may therefore be replaced by G, while b_lm keeps its argument k+G. The cancellation needs the operation Re, which (4) lacks. For the single plane wave G = 0 we have g = 0, so the second symptom disappears.

THE SIZE OF THE ERROR

On the general relation. Comparison of (4) with (8) gives F_NL = 2 Re F_wrong. Discarding the imaginary part of (4) thus still leaves half of the nonlocal force missing.

On the model at Γ. The basis contains −G with each G, and both the local potential and β are real, so the states can be chosen real in position space. Then p and ∇p are real, and F_wrong = F_NL/2 with no imaginary part to give warning. The values are:

Nonlocal force: wrong −0.3627 eV/Å, mended −0.7254 eV/Å.

Local plus nonlocal force: wrong −0.7537 eV/Å, mended −1.116 eV/Å.

The mended sum agrees with the finite difference, which removes the first symptom. The error is F_wrong − F_NL = −F_NL/2 = 0.363 eV/Å, in magnitude 32.5 % of the model's force F. The nonlocal part of the bond stiffness, defined as −F_NL/u, comes out as 7.25 eV/Å² instead of 14.5 eV/Å².

On two checks that the slip passes. At L = L₀ each site has tetrahedral symmetry, which leaves no nonzero vector unchanged, so F_NL vanishes and so does half of it. At the stretched length, inversion makes the nonlocal forces on the two atoms opposite, so their halves also sum to zero. In this model the slip thus survives both the test of vanishing force in the ideal structure and the test of vanishing net force, and it is exposed by comparing the force with the slope of the energy at u ≠ 0.